**Bias modulation and field modulation of a noisy magnetoresistive sensor**

The program tests whether a static field $B$ can be separated from slow fractional resistance noise $n(t)$, of spectrum $h/f$, by alternating the bias current or by moving a flux concentrator of gain $G_0+G_1\cos(2\pi f_mt)$. Here $s$ is the fractional sensitivity, $G_s$ the gain of the concentrator when held still, and $T$ the averaging time of a reading. From full covariance matrices, it asserts that the best linear estimate has the same variance for direct, square, sine and random bias, and that amplifier noise raises it. A time-domain simulation with the nonlinear resistance asserts the error formulas for direct bias, alternating bias and moving gain, and the crossover between short and long readings. Further assertions cover ambient and sensor-borne magnetic noise, the concentrator's own field, multiplicative noise and curvature. For 100 s readings the output gives errors of 6.66 nT with direct bias, 6.58 nT with alternating bias and 0.136 nT with the moving concentrator. These three values come from the formulas; the simulation covers readings of 0.01 s and 0.1 s.

## Numerical verification

```python
"""Result under test: with V(t) = I(t) R(t) + e(t), no choice of bias I(t) separates
a static field B from slow resistance noise n(t); a moving flux concentrator does.
R = R0 (1+n) / (1 - s*Bs), Bs = field at the sensor = gain * external field.
R0 and s are assumed independent of I; the statement about the bias rests on this.
s: fractional sensitivity (1/T); h: relative flicker level, spectrum of n = h/f.
gain = G0 + G1 cos(2 pi fm t) when moving, Gs when held still.
e: additive voltage noise (tunnel noise and amplifier). Spectra are one-sided.
A reading is an average over T; its error is that of the difference of two
adjacent readings (zero reading, then field reading). Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

k_B, q_e = const.k, const.e
gyro = const.physical_constants['electron gyromag. ratio'][0]
nT = 1e-9

# Chosen parameters
temp = 300.0
R0, V0, area = 1.0e4, 0.1, 100e-12
I0 = V0 / R0
p, B_sat = 0.5, 2.5e-3          # conductance contrast, saturation field
s = p / B_sat
hooge = 1e-9 * 1e-12            # m^2 (1e-9 um^2)
h = hooge / area
G0, G1 = 3.0, 1.0
Gs = G0 + G1
fm = 1.0e4                      # also the frequency of the alternating bias
amp, f_amp = 5e-9, 100.0        # amplifier white noise V/sqrt(Hz), flicker corner
B, T_read = 100 * nT, 100.0
ln2 = np.log(2)


def close(a, b, tol):
    assert abs(a / b - 1) < tol, (a, b, tol)


# Tunnel noise: count forward and backward electrons between two Fermi seas
v = q_e * V0 / (k_B * temp)
forward = quad(lambda u: expit(-u) * expit(u + v), -60, 60, points=[-v, 0])[0]
backward = quad(lambda u: expit(-u - v) * expit(u), -60, 60, points=[-v, 0])[0]
coth = 1 / np.tanh(v / 2)
close((forward + backward) / (forward - backward), coth, 1e-7)
S_tunnel = 2 * q_e * I0 * coth * R0**2
S_white = S_tunnel + amp**2


def S_volt(f):
    return V0**2 * h / f + S_white + amp**2 * f_amp / f


# Flicker noise in the difference of adjacent averages
edges = np.arange(0, 201) * np.pi
integral = sum(quad(lambda x: np.sin(x)**4 / x**3 if x else 0.0, a, b)[0]
               for a, b in zip(edges[:-1], edges[1:]))
close(integral, ln2, 1e-5)


def error_dc(T):
    var = 4 * ln2 * (V0**2 * h + amp**2 * f_amp) + S_white / T
    return np.sqrt(var) / (V0 * s * Gs)


def error_ac(T):
    var = 4 * ln2 * V0**2 * h + S_white / T
    return np.sqrt(var) / (V0 * s * Gs)


def error_moving(T):
    return np.sqrt(2 * S_volt(fm) / T) / (V0 * s * G1)


# Best linear estimator, from covariance matrices of many slow fluctuators
M = 512
t = np.arange(M)
lag = np.abs(t[:, None] - t[None, :])
taus = np.logspace(0, 4, 9)
C = sum(np.exp(-lag / tau) for tau in taus)
rng = np.random.default_rng(7)
waves = {'dc': np.ones(M), 'square': np.where(t % 8 < 4, 1.0, -1.0),
         'sine': np.sin(2 * np.pi * (t + 0.5) / 8),
         'random': rng.choice([-1, 1], M) * rng.uniform(0.5, 1.5, M)}


def best_variance(current, shape, amplifier=0.0):
    cov = current[:, None] * C * current[None, :] + amplifier * np.eye(M)
    response = current * shape
    return 1 / (response @ np.linalg.solve(cov, response))


still = np.ones(M)
bound = best_variance(waves['dc'], still)
best = {name: best_variance(w, still) for name, w in waves.items()}
for name, w in waves.items():
    close(best[name], bound, 1e-6)
    assert best_variance(w, still, 0.5) > bound
moving = np.cos(2 * np.pi * t / 8)
best_moving = best_variance(waves['dc'], moving)
decay = np.exp(-1 / taus)
S_at_mod = np.sum(2 * (1 - decay**2)
                  / (1 - 2 * decay * np.cos(2 * np.pi / 8) + decay**2))
close(best_moving, S_at_mod / M, 0.05)
# Unknown R0 and unknown B: can the voltage tell them apart?
for w in waves.values():
    assert np.linalg.matrix_rank(np.column_stack([w, w * Gs])) == 1
assert np.linalg.matrix_rank(np.column_stack([still, G0 + G1 * moving])) == 2

# Time-domain experiment with the nonlinear resistance
fs, block, n_blocks = 8 * fm, 8000, 512
N = block * n_blocks
T_sim = block / fs


def make_noise(white, flicker):
    f = np.fft.rfftfreq(N, 1 / fs)
    f[0] = 1.0
    size = np.sqrt((white + flicker / f) * fs * N / 4)
    size[0] = 0.0
    z = rng.standard_normal(f.size) + 1j * rng.standard_normal(f.size)
    return np.fft.irfft(size * z, N)


def scatter(x, length=block):
    means = x.reshape(-1, length).mean(axis=1)
    return np.sqrt(np.mean(np.diff(means)**2))


def r_rel(field):
    return 1 / (1 - s * field)


n = make_noise(0.0, h)
e = make_noise(S_white, amp**2 * f_amp)
cosine = np.tile(np.cos(2 * np.pi * np.arange(8) / 8), N // 8)
square = np.tile(np.repeat([1.0, -1.0], 4), N // 8)
gain = G0 + G1 * cosine


def moving_output(external, own=0.0):
    volt = V0 * (1 + n) * r_rel(gain * external + own) + e
    return 2 * cosine * volt / (V0 * s * G1)


resist_volt = V0 * (1 + n) * r_rel(Gs * B)
out_dc = (resist_volt + e) / (V0 * s * Gs)
out_ac = square * (square * resist_volt + e) / (V0 * s * Gs)
out_mov = moving_output(B)
sim_dc, sim_ac, sim_mov = scatter(out_dc), scatter(out_ac), scatter(out_mov)
close(sim_dc**2, error_dc(T_sim)**2, 0.25)
close(sim_ac**2, error_ac(T_sim)**2, 0.25)
close(sim_mov**2, error_moving(T_sim)**2, 0.25)
close(sim_ac**2, sim_dc**2, 0.10)
assert abs(out_mov.mean() - B) < 0.7 * nT
# Alternating bias does remove amplifier flicker
amp_dc, amp_ac = scatter(e), scatter(square * e)
close(amp_dc**2, 4 * ln2 * amp**2 * f_amp + S_white / T_sim, 0.25)
close(amp_ac**2, S_white / T_sim, 0.25)
# Short readings: the moving concentrator loses
T_cross = ((2 * S_volt(fm) * (Gs / G1)**2 - S_white)
           / (4 * ln2 * (V0**2 * h + amp**2 * f_amp)))
short_dc, short_mov = scatter(out_dc, 800), scatter(out_mov, 800)
assert 800 / fs < T_cross < T_sim
assert short_mov > short_dc and sim_mov < sim_dc
# Magnetic flicker: before the concentrator (ambient) or in the sensor itself
h_b = (20 * nT)**2
b = make_noise(0.0, h_b)
sim_ambient = scatter(moving_output(B + b))
sim_inside = scatter(moving_output(B, b))
close(sim_ambient**2, error_moving(T_sim)**2 + 4 * ln2 * h_b, 0.25)
close(sim_inside**2,
      error_moving(T_sim)**2 + 2 * h_b / (fm * T_sim * G1**2), 0.25)
# Field carried by the moving concentrator itself
b1 = 50 * nT
shift = moving_output(B, b1 * cosine).mean() - out_mov.mean()
close(shift, b1 / G1, 0.01)
# Multiplicative noise in a strong field, additive voltage noise switched off
strong = r_rel(gain * 500e-6)
out_strong = 2 * cosine * (1 + n) * strong / (s * G1)
expected = (4 * ln2 * h * out_strong.mean()**2
            + 2 * h / (fm * T_sim) * (strong.mean() / (s * G1))**2)
close(scatter(out_strong)**2, expected, 0.30)


def curvature_error(field):
    c = cosine[:8]
    return np.mean(2 * c * r_rel((G0 + G1 * c) * field)) / (s * G1) - field


close(curvature_error(B), 2 * s * G0 * B**2, 1e-3)

# Thermal magnetic noise of the free layer, checked by equipartition
damping, M_s, thick = 0.01, 1e6, 5e-9
volume = area * thick
S_mag = 4 * k_B * temp * damping / (gyro * M_s * volume)
f_relax = gyro * B_sat / (2 * np.pi * damping)
lorentz = quad(lambda x: 1 / (1 + x * x), 0, np.inf)[0]
close(S_mag / B_sat**2 * f_relax * lorentz,
      k_B * temp / (M_s * volume * B_sat), 1e-6)

# Further neglected effects, from rough typical values
barrier, V_half, C_wire = 2e-9, 0.5, 100e-12
C_total = C_wire + 9.8 * const.epsilon_0 * area / barrier
rc_loss = 1 - 1 / np.hypot(1, 2 * np.pi * fm * R0 * C_total)
drift = 1e-3 * 0.010            # 0.1 %/K times 10 mK
jitter, B_earth = 1e-4, 50e-6
err_n = np.sqrt(4 * ln2 * h)


def show(label, value, unit):
    print(f"{label}: {value:.4g} {unit}")


show("Resistance", R0 / 1e3, "kOhm")
show("Bias voltage", V0, "V")
show("Bias current", I0 * 1e6, "uA")
show("Junction area", area * 1e12, "um2")
show("Temperature", temp, "K")
show("Magnetoresistance ratio", 200 * p / (1 - p), "%")
show("Saturation field", B_sat * 1e3, "mT")
show("Sensitivity", s * 0.1, "%/mT")
show("Relative flicker level h", h, "(dimensionless)")
print(f"Gains G0, G1, static: {G0:g}, {G1:g}, {Gs:g}")
show("Modulation and ac-bias frequency", fm / 1e3, "kHz")
show("Amplifier white noise", amp * 1e9, "nV/sqrt(Hz)")
show("Amplifier flicker corner", f_amp, "Hz")
show("Field B", B / nT, "nT")
show("Static signal voltage", V0 * s * Gs * B * 1e6, "uV")
show("Moving-gain signal amplitude", V0 * s * G1 * B * 1e6, "uV")
show("coth(eV/2kT)", coth, "")
show("Tunnel noise", np.sqrt(S_tunnel) * 1e9, "nV/sqrt(Hz)")
show("Sensor flicker at 1 Hz", V0 * np.sqrt(h) * 1e9, "nV/sqrt(Hz)")
show("Amplifier flicker at 1 Hz", amp * np.sqrt(f_amp) * 1e9, "nV/sqrt(Hz)")
show("Total noise at 10 kHz", np.sqrt(S_volt(fm)) * 1e9, "nV/sqrt(Hz)")
show("Sensor flicker = white at", V0**2 * h / S_white, "Hz")
show("Static field noise at 1 Hz",
     np.sqrt(S_volt(1.0)) / (V0 * s * Gs) / nT, "nT/sqrt(Hz)")
show("Moving-gain field noise",
     np.sqrt(2 * S_volt(fm)) / (V0 * s * G1) / nT, "nT/sqrt(Hz)")
print("Best variance dc/square/sine/random:",
      " ".join(f"{best[name]:.5f}" for name in waves), "(model units)")
show("Best variance, moving gain", best_moving, "(model units)")
print(f"Simulated error 0.1 s, dc/ac/moving: {sim_dc/nT:.2f} "
      f"{sim_ac/nT:.2f} {sim_mov/nT:.2f} nT")
print(f"Formula error 0.1 s, dc/ac/moving: {error_dc(T_sim)/nT:.2f} "
      f"{error_ac(T_sim)/nT:.2f} {error_moving(T_sim)/nT:.2f} nT")
print(f"Simulated error 0.01 s, dc/moving: {short_dc/nT:.2f} "
      f"{short_mov/nT:.2f} nT")
print(f"Amplifier+tunnel noise only, dc/ac: {amp_dc*1e9:.1f} "
      f"{amp_ac*1e9:.1f} nV")
show("Added magnetic flicker at 1 Hz", np.sqrt(h_b) / nT, "nT/sqrt(Hz)")
print(f"Moving-gain error, ambient/sensor-borne: {sim_ambient/nT:.2f} "
      f"{sim_inside/nT:.2f} nT")
print(f"Concentrator field {b1/nT:.0f} nT reads as {shift/nT:.2f} nT")
show("Crossover reading time", T_cross * 1e3, "ms")
show("Reading time", T_read, "s")
show("Error, dc bias", error_dc(T_read) / nT, "nT")
show("Error, ac bias", error_ac(T_read) / nT, "nT")
show("Error, moving gain", error_moving(T_read) / nT, "nT")
show("Ratio ac bias / moving gain", error_ac(T_read) / error_moving(T_read), "")
show("Barrier field (2 nm)", V0 / barrier * 1e-8, "MV/cm")
show("Rough magnetoresistance loss from bias", 50 * V0 / V_half, "%")
show("Wiring loss at 10 kHz (100 pF)", 100 * rc_loss, "%")
show("Thermal magnetic noise at sensor", np.sqrt(S_mag) / nT, "nT/sqrt(Hz)")
show("10 mK drift (0.1 %/K), static", drift / (s * Gs) / nT, "nT")
show("Same drift as gain error, moving", drift * B / nT, "nT")
show("Motion jitter 1e-4, field B", jitter * B / nT, "nT")
show("Curvature error, field B", curvature_error(B) / nT, "nT")
show("Multiplicative noise, field B", err_n * B / nT, "nT")
show("Multiplicative noise, 50 uT", err_n * B_earth / nT, "nT")
show("Motion jitter 1e-4, 50 uT", jitter * B_earth / nT, "nT")
show("Curvature error, 50 uT", curvature_error(B_earth) * 1e6, "uT")
print("tests ok")
```

Printed output:

```
Resistance: 10 kOhm
Bias voltage: 0.1 V
Bias current: 10 uA
Junction area: 100 um2
Temperature: 300 K
Magnetoresistance ratio: 200 %
Saturation field: 2.5 mT
Sensitivity: 20 %/mT
Relative flicker level h: 1e-11 (dimensionless)
Gains G0, G1, static: 3, 1, 4
Modulation and ac-bias frequency: 10 kHz
Amplifier white noise: 5 nV/sqrt(Hz)
Amplifier flicker corner: 100 Hz
Field B: 100 nT
Static signal voltage: 8 uV
Moving-gain signal amplitude: 2 uV
coth(eV/2kT): 1.043 
Tunnel noise: 18.28 nV/sqrt(Hz)
Sensor flicker at 1 Hz: 316.2 nV/sqrt(Hz)
Amplifier flicker at 1 Hz: 50 nV/sqrt(Hz)
Total noise at 10 kHz: 19.22 nV/sqrt(Hz)
Sensor flicker = white at: 278.5 Hz
Static field noise at 1 Hz: 4.009 nT/sqrt(Hz)
Moving-gain field noise: 1.359 nT/sqrt(Hz)
Best variance dc/square/sine/random: 3.79183 3.79183 3.79183 3.79183 (model units)
Best variance, moving gain: 0.01107 (model units)
Simulated error 0.1 s, dc/ac/moving: 6.47 6.46 4.34 nT
Formula error 0.1 s, dc/ac/moving: 6.71 6.62 4.30 nT
Simulated error 0.01 s, dc/moving: 7.03 13.61 nT
Amplifier+tunnel noise only, dc/ac: 103.3 59.1 nV
Added magnetic flicker at 1 Hz: 20 nT/sqrt(Hz)
Moving-gain error, ambient/sensor-borne: 34.47 4.47 nT
Concentrator field 50 nT reads as 50.01 nT
Crossover reading time: 40.33 ms
Reading time: 100 s
Error, dc bias: 6.664 nT
Error, ac bias: 6.582 nT
Error, moving gain: 0.1359 nT
Ratio ac bias / moving gain: 48.43 
Barrier field (2 nm): 0.5 MV/cm
Rough magnetoresistance loss from bias: 10 %
Wiring loss at 10 kHz (100 pF): 0.2142 %
Thermal magnetic noise at sensor: 0.04338 nT/sqrt(Hz)
10 mK drift (0.1 %/K), static: 12.5 nT
Same drift as gain error, moving: 0.001 nT
Motion jitter 1e-4, field B: 0.01 nT
Curvature error, field B: 0.012 nT
Multiplicative noise, field B: 0.0005266 nT
Multiplicative noise, 50 uT: 0.2633 nT
Motion jitter 1e-4, 50 uT: 5 nT
Curvature error, 50 uT: 3.145 uT
tests ok
```
